# Principal magnetic susceptibilities of nickelocene as a spin triplet: a program that tests the result

```python
# Result under test: for a spin triplet H = D*Sz^2 + g*muB*B.S with D > 0,
#   chi_par  = G * 2x/(e^x + 2),   chi_perp = G * 2(e^x - 1)/(e^x + 2),
# x = D/kT, G = N*mu0*g^2*muB^2/D (divided by 4 pi for cgs molar units).
# As T -> 0 chi_par vanishes and chi_perp tends to 2G.
# Energies in cm^-1, fields in tesla, temperatures in kelvin, chi in cm^3/mol.
# The reference side is the thermal average of the spin from diagonalization.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

wavenumber_joule = const.h * const.c * 100.0
mu_b_joule = const.physical_constants["Bohr magneton"][0]
mu_b = mu_b_joule / wavenumber_joule
k_b = const.k / wavenumber_joule
# N*mu0*muB^2 in cgs molar units times cm^-1
chi_unit = (const.N_A * const.mu_0 * mu_b_joule**2 / wavenumber_joule
            * 1e6 / (4 * np.pi))
D = 33.6
g = 2.0
G = chi_unit * g**2 / D

root = 1 / np.sqrt(2)
Sx = root * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], dtype=complex)
Sy = root * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
X, Y, Z = (1, 0, 0), (0, 1, 0), (0, 0, 1)


def spin_along(n):
    return n[0] * Sx + n[1] * Sy + n[2] * Sz


def hamiltonian(n, field, split=D, rhombic=0.0, g_val=g):
    return (split * Sz @ Sz + rhombic * (Sx @ Sx - Sy @ Sy)
            + g_val * mu_b * field * spin_along(n))


def polarization(n, field, T, split=D, rhombic=0.0, g_val=g):
    """Minus the thermal mean of the spin component along the field."""
    levels, states = np.linalg.eigh(
        hamiltonian(n, field, split, rhombic, g_val))
    weights = np.exp(-(levels - levels.min()) / (k_b * T))
    means = np.einsum("ik,ij,jk->k", states.conj(), spin_along(n), states).real
    return -np.dot(weights, means) / weights.sum()


def chi_diag(n, T, field=1e-3, split=D, rhombic=0.0, g_val=g):
    s = polarization(n, field, T, split, rhombic, g_val)
    return chi_unit * g_val * s / (mu_b * field)


def chi_par(T):
    x = D / (k_b * T)
    return G * 2 * x / (np.exp(x) + 2)


def chi_perp(T):
    x = D / (k_b * T)
    return G * 2 * np.expm1(x) / (np.exp(x) + 2)


# Spin algebra and levels in a finite field
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j * Sz)
for B in (1.0, 10.0, 30.0):
    b = g * mu_b * B
    R = np.sqrt(D**2 + 4 * b**2)
    assert np.allclose(np.linalg.eigvalsh(hamiltonian(X, B)),
                       sorted([(D - R) / 2, D, (D + R) / 2]))
    assert np.allclose(np.linalg.eigvalsh(hamiltonian(Z, B)),
                       sorted([0, D - b, D + b]))

# Both susceptibilities against diagonalization
table_T = [2, 5, 10, 20, 50, 100, 300]
for T in table_T:
    assert np.isclose(chi_diag(Z, T), chi_par(T), rtol=1e-5, atol=0)
    assert np.isclose(chi_diag(X, T), chi_perp(T), rtol=1e-5, atol=0)
    assert np.isclose(chi_diag(Y, T), chi_perp(T), rtol=1e-5, atol=0)
field_shift = abs(chi_diag(X, 2, 5e-4) / chi_diag(X, 2, 1e-3) - 1)
assert field_shift < 1e-5

# Low-temperature limits, and the opposite sign of D
limit = 2 * G
assert np.isclose(chi_diag(X, 0.5), limit, rtol=1e-6)
assert abs(chi_diag(Z, 0.5)) < 1e-12 * limit
x2 = D / (k_b * 2)
assert np.isclose(chi_diag(Z, 2), 2 * G * x2 * np.exp(-x2),
                  rtol=1e-5, atol=0)
for T in (1.0, 2.0):
    assert np.isclose(chi_diag(Z, T, split=-D),
                      chi_unit * g**2 / (k_b * T), rtol=1e-5)
    assert np.isclose(chi_diag(X, T, split=-D), G, rtol=1e-5)

# Ordering, monotonic fall, and the parallel maximum
grid = np.linspace(4, 400, 100)
perp_grid = np.array([chi_diag(X, T) for T in grid])
par_grid = np.array([chi_diag(Z, T) for T in grid])
assert np.all(perp_grid > par_grid) and np.all(np.diff(perp_grid) < 0)
x_max = 1 + lambertw(2 / np.e).real
T_max = D / (k_b * x_max)
peak = minimize_scalar(lambda T: -chi_diag(Z, T), bounds=(5, 150),
                       method="bounded", options={"xatol": 1e-5})
assert abs(peak.x - T_max) < 0.01
assert np.isclose(-peak.fun, G * (x_max - 1), rtol=1e-5)

# First corrections to the Curie law
T_hot = 2000.0
x_hot = D / (k_b * T_hot)
curie = 2 * chi_unit * g**2 / (3 * k_b * T_hot)
dev_par = chi_diag(Z, T_hot) / curie - 1
dev_perp = chi_diag(X, T_hot) / curie - 1
assert abs(dev_par / (-x_hot / 3) - 1) < 0.02
assert abs(dev_perp / (x_hot / 6) - 1) < 0.02
assert abs(dev_par + 2 * dev_perp) / 3 < 0.02 * abs(dev_par)

# Finite fields and the crossing of levels
B_cross = D / (g * mu_b)
assert abs(polarization(Z, 0.9 * B_cross, 0.5)) < 1e-3
assert abs(polarization(Z, 1.1 * B_cross, 0.5) - 1) < 1e-3
reduction = {}
for B in (1.0, 5.0):
    factor = 1 / np.sqrt(1 + 4 * (g * mu_b * B / D)**2)
    assert np.isclose(chi_diag(X, 0.5, B) / limit, factor, rtol=1e-6)
    reduction[B] = 100 * (factor - 1)

# Rhombic term: parallel limit stays zero, perpendicular limit splits
E = 0.5
chi_x = chi_unit * 2 * g**2 / (D + E)
chi_y = chi_unit * 2 * g**2 / (D - E)
assert abs(chi_diag(Z, 1, rhombic=E)) < 1e-9 * limit
assert np.isclose(chi_diag(X, 1, rhombic=E), chi_x, rtol=1e-5)
assert np.isclose(chi_diag(Y, 1, rhombic=E), chi_y, rtol=1e-5)

# Mean-field coupling -zJ <S>.S, solved by iteration
zJ = -0.5
B_probe, s = 1e-3, 0.0
for _ in range(60):
    s = polarization(X, B_probe + zJ * s / (g * mu_b), 1.0)
mf_factor = 1 / (1 - 2 * zJ / D)
assert np.isclose(s / polarization(X, B_probe, 1.0), mf_factor, rtol=1e-5)

# Tilted crystal: the response along the field mixes the two values
theta = np.radians(3.0)
tilted = chi_par(2) * np.cos(theta)**2 + chi_perp(2) * np.sin(theta)**2
n_tilt = (np.sin(theta), 0, np.cos(theta))
assert np.isclose(chi_diag(n_tilt, 2), tilted, rtol=1e-4)

# Other neglected effects, with trial or rough inputs
g_trial = 2.05
g_change = 100 * (chi_diag(X, 1, g_val=g_trial) / limit - 1)
assert np.isclose(g_change, 100 * ((g_trial / g)**2 - 1), atol=1e-3)
background = 1e-4
T_hidden = brentq(lambda T: chi_par(T) - background, 2, 20)
assert np.isclose(chi_diag(Z, T_hidden), background, rtol=1e-4)
molar_volume = 130.0
volume_chi = 4 * np.pi * limit / molar_volume

print(f"D = {D:.1f} cm^-1; g = {g:.2f} (round model value)")
print(f"Bohr magneton = {mu_b:.5f} cm^-1/T")
print(f"Boltzmann constant = {k_b:.5f} cm^-1/K")
print(f"D/k = {D / k_b:.2f} K")
print(f"N mu0 muB^2/(4 pi) = {chi_unit:.5f} cm^3 cm^-1/mol")
print(f"G = {G:.5f} cm^3/mol")
x20 = D / (k_b * 20)
print(f"At 20 K: x = {x20:.4f}, exp(x) = {np.exp(x20):.4f}")
print(f"At 20 K: excited fraction = {2 / (np.exp(x20) + 2):.4f}")
print("T (K), chi_par, chi_perp, powder average (cm^3/mol):")
for T in table_T:
    mean = (chi_par(T) + 2 * chi_perp(T)) / 3
    print(f"{T:4d}  {chi_par(T):.4e}  {chi_perp(T):.5f}  {mean:.5f}")
print(f"Limit T -> 0 of chi_perp = {limit:.5f} cm^3/mol")
print(f"Same limit in SI = {limit * 4 * np.pi * 1e-6:.4e} m^3/mol")
print(f"Limit T -> 0 of powder average = {2 * limit / 3:.5f} cm^3/mol")
print(f"chi_par by diagonalization, 0.5 K = {chi_diag(Z, 0.5):.2e} cm^3/mol")
print(f"chi_par maximum: x = {x_max:.4f}, T = {T_max:.2f} K")
print(f"chi_par maximum value = {G * (x_max - 1):.5f} cm^3/mol")
print(f"Parallel level-crossing field = {B_cross:.2f} T")
print(f"Relative shift, probe field 1 to 0.5 mT, 2 K = {field_shift:.1e}")
print("Neglected effects (changes refer to chi_perp at T -> 0):")
print(f"Field of 1 T: M/B changes by {reduction[1.0]:.2f} %")
print(f"Field of 5 T: M/B changes by {reduction[5.0]:.2f} %")
print(f"Trial g = {g_trial:.2f}: change {g_change:.2f} %")
print(f"Trial E = {E:.1f} cm^-1: chi_x = {chi_x:.5f} cm^3/mol")
print(f"Trial E = {E:.1f} cm^-1: chi_y = {chi_y:.5f} cm^3/mol")
print(f"Trial zJ = {zJ:.1f} cm^-1: change {100 * (mf_factor - 1):.2f} %")
print(f"Tilt of {np.degrees(theta):.0f} deg, 2 K: "
      f"apparent chi_par = {tilted:.2e} cm^3/mol")
print(f"Rough molar volume = {molar_volume:.0f} cm^3/mol")
print(f"Volume susceptibility (SI, no unit) = {volume_chi:.1e}")
print(f"Rough background magnitude = {background:.0e} cm^3/mol")
print(f"Background / chi_perp limit = {100 * background / limit:.2f} %")
print(f"chi_par equals background magnitude at {T_hidden:.1f} K")
print("verified")
```

Printed output:

```
D = 33.6 cm^-1; g = 2.00 (round model value)
Bohr magneton = 0.46686 cm^-1/T
Boltzmann constant = 0.69503 cm^-1/K
D/k = 48.34 K
N mu0 muB^2/(4 pi) = 0.26074 cm^3 cm^-1/mol
G = 0.03104 cm^3/mol
At 20 K: x = 2.4171, exp(x) = 11.2138
At 20 K: excited fraction = 0.1514
T (K), chi_par, chi_perp, powder average (cm^3/mol):
   2  4.7724e-11  0.06208  0.04139
   5  3.7954e-05  0.06207  0.04139
  10  2.3493e-03  0.06062  0.04120
  20  1.1356e-02  0.04799  0.03578
  50  1.2965e-02  0.02185  0.01889
 100  8.2868e-03  0.01066  0.00987
 300  3.1510e-03  0.00342  0.00333
Limit T -> 0 of chi_perp = 0.06208 cm^3/mol
Same limit in SI = 7.8014e-07 m^3/mol
Limit T -> 0 of powder average = 0.04139 cm^3/mol
chi_par by diagonalization, 0.5 K = 6.14e-42 cm^3/mol
chi_par maximum: x = 1.4631, T = 33.04 K
chi_par maximum value = 0.01437 cm^3/mol
Parallel level-crossing field = 35.98 T
Relative shift, probe field 1 to 0.5 mT, 2 K = 1.2e-09
Neglected effects (changes refer to chi_perp at T -> 0):
Field of 1 T: M/B changes by -0.15 %
Field of 5 T: M/B changes by -3.65 %
Trial g = 2.05: change 5.06 %
Trial E = 0.5 cm^-1: chi_x = 0.06117 cm^3/mol
Trial E = 0.5 cm^-1: chi_y = 0.06302 cm^3/mol
Trial zJ = -0.5 cm^-1: change -2.89 %
Tilt of 3 deg, 2 K: apparent chi_par = 1.70e-04 cm^3/mol
Rough molar volume = 130 cm^3/mol
Volume susceptibility (SI, no unit) = 6.0e-03
Rough background magnitude = 1e-04 cm^3/mol
Background / chi_perp limit = 0.16 %
chi_par equals background magnitude at 5.6 K
verified
```
